MUTUAL SYNCHRONISATION OF TWO COUPLED SPIN-TORQUE OSCILLATORS

Statement. Two auto-oscillators with equal free-running power and free-running angular frequencies ω₁ and ω₂ are coupled symmetrically with strength W > 0 and coupling phase β. To first order in W they have a stable locked state if and only if

|ω₁ − ω₂| < 2W √(1 + ν²) |cos(β − arctan ν)|.

Model and conventions. The complex amplitude of oscillator j is c_j = √p_j exp(iφ_j), with dimensionless power p_j. A free oscillation runs as exp(−iωt), so φ_j falls at the rate ω. Near the free-running power p₀,

dc₁/dt = −i[ω₁ + N(p₁ − p₀)]c₁ − G(p₁ − p₀)c₁ + W exp(iβ) c₂,

and the equation for c₂ follows by exchanging the indexes 1 and 2. N is the slope of frequency against power, and G > 0 is the slope of net damping against power. Both slopes and p₀ are the same for the two oscillators. Further symbols are

Γ = G p₀, the power restoring rate;
ν = N/G, positive when frequency rises with power;
S = W √(1 + ν²), B = β − arctan ν;
Δ = ω₁ − ω₂, ω_m = (ω₁ + ω₂)/2, ψ = φ₁ − φ₂;
L = 2S |cos B|, the locking limit.

The premises are W ≪ Γ and a phase difference that changes little during the time 1/(2Γ).

PROBLEM 1. How does the coupling change the power of each oscillator?

Solution. With θ₁ = β + φ₂ − φ₁ = β − ψ and θ₂ = β + φ₁ − φ₂ = β + ψ, the power deviations are

p_j − p₀ = p₀ (W/Γ) cos θ_j.

Proof. Multiply the equation for c₁ by the complex conjugate of c₁. Twice the real part is dp₁/dt, and the imaginary part divided by p₁ is dφ₁/dt:

dp₁/dt = −2G(p₁ − p₀)p₁ + 2W √(p₁p₂) cos θ₁,
dφ₁/dt = −ω₁ − N(p₁ − p₀) + W √(p₂/p₁) sin θ₁.

The deviation u₁ = p₁ − p₀ is of first order in W. Keeping first-order terms in the power equation gives

du₁/dt = −2Γu₁ + 2W p₀ cos θ₁.

Once the initial deviation has decayed, u₁ is the integral of 2W p₀ cos θ₁(t − s) exp(−2Γs) over s from 0 to ∞. By the second premise θ₁ barely changes over the memory time 1/(2Γ), so cos θ₁ leaves the integral. The remaining factor is 1/(2Γ), which gives the stated result. The same steps with the indexes exchanged give u₂.

PROBLEM 2. What phase equation remains when the powers are eliminated?

Solution. The nonlinear frequency shift enlarges the coupling from W to S and turns its phase from β to B:

dφ₁/dt = −ω₁ + S sin(B − ψ),
dφ₂/dt = −ω₂ + S sin(B + ψ).

Proof. Insert u₁ from Problem 1 into the phase equation. Since N p₀/Γ = ν, the frequency term is −N u₁ = −νW cos θ₁. The factor √(p₂/p₁) differs from 1 by a term of first order in W, which would enter the phase equation at second order. Hence

dφ₁/dt = −ω₁ + W (sin θ₁ − ν cos θ₁).

Let a = arctan ν. Then cos a = 1/√(1 + ν²) and sin a = ν/√(1 + ν²), so

sin θ₁ − ν cos θ₁ = √(1 + ν²) (sin θ₁ cos a − cos θ₁ sin a) = √(1 + ν²) sin(θ₁ − a).

With θ₁ − a = B − ψ this is the first equation. For oscillator 2, θ₂ − a = B + ψ gives the second.

The sign of a follows from the convention. A coupling that feeds power into oscillator 1 has cos θ₁ > 0. For ν > 0 the higher power raises the frequency, and φ₁ then falls faster.

PROBLEM 3. When do the oscillators lock, and at what phase difference and frequency?

Solution. A stable locked state exists if and only if |Δ| < L. Its phase difference ψ_s and common frequency Ω satisfy

sin ψ_s = −Δ/(2S cos B), with cos B cos ψ_s > 0,
Ω = ω_m − S sin B cos ψ_s.

Proof. Subtract the two phase equations of Problem 2 and use sin(B − ψ) − sin(B + ψ) = −2 cos B sin ψ:

dψ/dt = −Δ − 2S cos B sin ψ.

Locking means dψ/dt = 0. Three cases cover all values of Δ.

(a) |Δ| < L. Two values of ψ per turn satisfy the condition, and they have opposite signs of cos ψ. A small deviation from either one changes at the relative rate −2S cos B cos ψ. It decays where cos B cos ψ > 0 and grows at the other value. One locked state is therefore stable.

(b) |Δ| > L. The right-hand side has no zero, so ψ runs without end.

(c) |Δ| = L. For L > 0 there is one zero per turn, and dψ/dt has the same sign on both sides of it. The state attracts from one side and repels on the other, so it is unstable. For L = 0 and Δ = 0, dψ/dt vanishes at every ψ and no phase difference is restored.

Case (a) is the synchronisation condition. For the frequency, add the two phase equations. With sin(B − ψ) + sin(B + ψ) = 2 sin B cos ψ and dφ₁/dt = dφ₂/dt = −Ω, the sum gives the stated Ω.

Consequences. Expanding the cosine gives the equivalent form

L = 2W |cos β + ν sin β|.

For β = 0 the limit is 2W, whatever the value of ν. For β = π/2 it is 2W|ν|, which comes from the power dependence of the frequency and vanishes at ν = 0. Over all β the largest limit is 2W√(1 + ν²), reached at β = arctan ν plus any multiple of π.

PROBLEM 4. What beat frequency remains when |Δ| > L?

Solution. The mean angular beat frequency is √(Δ² − L²).

Proof. By Problem 3 the speed of ψ is |Δ + 2S cos B sin ψ|, which never vanishes here. The time for one turn is the integral of dψ/|Δ + 2S cos B sin ψ| over 2π. For |q| < 1 the integral of dψ/(1 + q sin ψ) over a full turn is 2π/√(1 − q²). With q = 2S cos B/Δ, so that |q| = L/|Δ|, the turn takes

T = 2π/√(Δ² − L²).

Dividing 2π by T gives the result. The beat frequency falls to zero as |Δ| approaches L from above.

PROBLEM 5. Two magnetic tunnel junctions with MgO barriers are in series with a delay line. What are W and β?

Circuit model. Each junction has mean resistance R and ends one side of a lossless line of wave impedance R and delay τ. The direct current I₀ flows round the loop through both junctions. Its voltage supply is a short circuit for alternating current. The resistance of junction j oscillates by

δR_j = r Re(c_j)/√p₀,

and terms of second order in r/R are dropped. An alternating current i in the direction of I₀ adds √p₀ k exp(iχ) i to dc/dt, where k is the torque response per current and χ its phase.

Solution.

W = k I₀ r/(4R), β = χ + π + Ωτ,

where Ω is the common frequency of the locked state.

Proof. A rise of δR₂ opposes the loop current with the voltage I₀ δR₂. This voltage acts on the junction resistance R in series with the wave impedance R. It launches the current wave −I₀ δR₂/(2R), which reaches junction 1 after τ and is absorbed there without reflection:

i₁(t) = −I₀ δR₂(t − τ)/(2R).

Write Re(c₂) = (c₂ + c₂*)/2. The part with c₂ rotates in the same sense as c₁. The part with c₂* rotates in the opposite sense and averages out over a period when W ≪ Ω. The remaining drive on oscillator 1 is

−k exp(iχ) [I₀ r/(4R)] c₂(t − τ).

In a locked state c₂ runs as exp(−iΩt), hence c₂(t − τ) = exp(iΩτ) c₂(t). The minus sign equals exp(iπ). Comparison with W exp(iβ) c₂ gives W and β. The symmetry of the circuit gives the same values for the action of junction 1 on junction 2.

Each junction also drives itself, through the undelayed current −I₀ δR_j/(2R). This adds W exp(i(χ + π)) c_j to its own equation. The term shifts the net damping and the frequency by constants that are equal for both junctions, and it leaves N, G and Δ unchanged. The quantities p₀ and ω_j are understood to include it.

Use of ω_m in place of Ω. By Problem 2 a locked state has |Ω − ω_j| ≤ S for both junctions, hence |Ω − ω_m| ≤ S. Evaluating β at ω_m therefore changes B by at most Sτ, and |cos B| by at most Sτ. With L computed at ω_m, two tests follow within the reduced phase equation:

no locked state if |Δ| > L + 2S²τ;
a locked state if |Δ| < L − 2S²τ.

For the second test, let Ω range over the interval from ω_m − S to ω_m + S. Throughout it |Δ| < 2S|cos B|, so cos B keeps its sign and ψ_s is a continuous function of Ω. The expression ω_m − S sin B cos ψ_s then maps the interval continuously into itself. By the intermediate value theorem it has a fixed point, which is a locked state.

PROBLEM 6. The two junctions run freely at 301 MHz and 300 MHz, with I₀ = 2 mA. Do they lock with a line of delay 1 ns, and with one of 2 ns?

Assumed parameters of the model junctions: R = 50 Ω, r = 10 Ω, k = 3 × 10¹⁰ A⁻¹ s⁻¹, χ = 0.5 rad, ν = 2 and Γ = 10⁸ s⁻¹. All results below belong to this model.

Solution. With the 1 ns line they do not lock and beat at 0.792 MHz. With the 2 ns line they lock, with phase difference ψ_s = −0.488 rad.

Proof. Problem 5 gives the coupling strength W = 3.00 × 10⁶ s⁻¹, and Problem 2 gives S = 6.71 × 10⁶ s⁻¹. The largest locking limit that any delay can give is 2S/(2π) = 2.14 MHz. The detuning is Δ/(2π) = 1 MHz.

Delay 1 ns:
|cos B| = 0.286
L/(2π) = 0.610 MHz
L/(2π) plus the delay margin 2S²τ/(2π) = 0.625 MHz
This sum is below the detuning, so the reduced phase equation has no locked state. Problem 4 gives the beat frequency.

Delay 2 ns:
|cos B| = 1.00
L/(2π) = 2.13 MHz
L/(2π) minus the delay margin = 2.11 MHz
This difference is above the detuning, so the reduced phase equation has a locked state. Here cos B > 0, and Problem 3 selects the solution with cos ψ_s > 0. The negative ψ_s means that junction 1, the faster one, leads, because the phases φ_j fall with time.

Check of the premises. The relative power deviation is at most W/Γ = 0.0300. During 1/(2Γ) the phase difference changes by at most (Δ + L)/(2Γ) = 0.0506 rad in the beating case. In the locked case a small deviation decays by the fraction L cos ψ_s/(2Γ) = 0.0592 in that time. During the longer delay the phase of either oscillator departs from uniform rotation at ω_m by at most (Δ/2 + S)τ = 0.0197 rad. The beat frequency, the phase difference and the stability are those of the reduced phase equation, with β evaluated at ω_m.

Choice of the line. The limit L is largest when cos B = ±1, which means

ω_m τ = arctan ν − χ + nπ, with n an integer.

For n = 0 this is τ = 0.322 ns, and the next best delay is 1.99 ns. Midway between them, at 1.15 ns, cos B = 0 and the reduced equation has no locking range. Successive best delays differ by π/ω_m, half an oscillation period, so the line length decides whether the same two junctions can synchronise.